**Upwind and centred level-set schemes for merging etched fronts**

The program treats $\phi_t+F|\nabla\phi|=0$, with $\phi<0$ etched, $\phi>0$ solid, etch speed $F$, mesh width $h$ and time $t$. The viscosity solution is the minimum of the initial $\phi$ over a ball of radius $Ft$. The program asserts that the upwind step equals a minimum over convex combinations of neighbouring values, preserves order, and stays within the derived error bounds in the one- and two-dimensional cases run. For centred differences it asserts the frozen ridge, the Bessel-function formula for the early oscillations, the later growth rate $F/(2\sqrt2\,h)$, and the bounded sawtooth when the ridge lies midway between nodes. It also asserts the neck position and speed of two merging circular openings and the travel of rounded and sharp corners, within stated tolerances. The output shows the upwind neck approaching 13.23 nm at 5 s as the mesh is refined. The centred scheme instead leaves every midline node inside the neck solid on both meshes used.

## Numerical verification

```python
"""
Result under test: for an isotropic etch, phi_t + F |grad phi| = 0 (phi < 0 etched,
phi > 0 solid), the monotone upwind scheme converges to the viscosity solution
    u(x,t) = min of phi0 over the ball of radius F t about x,
with error <= L sqrt(sqrt(2) h F t) in two dimensions.  Centred differences without
dissipation freeze a ridge lying on a node and create growing oscillations there.
Symbols: F etch speed (nm/s), h mesh width (nm), t time (s), lam = F dt / h,
L Lipschitz constant of phi0 (here 1), tau = F t / h, D0 and D2 centred differences.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import jv, jn_zeros

F = 2.0
LAM = 0.5
T_END = 5.0
HALF_WALL = 10.0
rng = np.random.default_rng(4)


def wedge(h, half_period, shift=0.0):
    """Periodic solid wall; its ridge is at x = 0, nodes are at h*(integer + shift)."""
    n = int(round(half_period / h))
    x = h * (np.arange(-n, n) + shift)
    return x, HALF_WALL - np.abs(x)


def upwind_1d(phi, h, t, lam=LAM):
    for _ in range(int(round(F * t / (lam * h)))):
        back = phi - np.roll(phi, 1)
        ahead = np.roll(phi, -1) - phi
        phi = phi - lam * np.maximum(np.maximum(back, -ahead), 0.0)
    return phi


def dissipative_centred_1d(phi, h, t, lam=LAM):
    for _ in range(int(round(F * t / (lam * h)))):
        left, right = np.roll(phi, 1), np.roll(phi, -1)
        phi = phi - lam * (np.abs(right - left) / 2 - (right - 2 * phi + left) / 2)
    return phi


def runge_kutta(rate, phi, t, steps):
    dt = t / steps
    for _ in range(steps):
        k1 = rate(phi)
        k2 = rate(phi + dt * k1 / 2)
        k3 = rate(phi + dt * k2 / 2)
        k4 = rate(phi + dt * k3)
        phi = phi + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return phi


def centred_1d(phi, h, t, lam=0.1, viscosity=0.0):
    def rate(p):
        left, right = np.roll(p, 1), np.roll(p, -1)
        return (-F * np.abs(right - left) / (2 * h)
                + viscosity * (right - 2 * p + left) / h**2)
    return runge_kutta(rate, phi, t, int(np.ceil(F * t / (lam * h))))


def upwind_slope_2d(phi, h):
    p = np.pad(phi, 1, mode="edge")
    c = p[1:-1, 1:-1]
    px = np.maximum(c - np.minimum(p[:-2, 1:-1], p[2:, 1:-1]), 0.0)
    py = np.maximum(c - np.minimum(p[1:-1, :-2], p[1:-1, 2:]), 0.0)
    return np.sqrt(px**2 + py**2) / h


def upwind_2d(phi, h, t, lam=LAM):
    for _ in range(int(round(F * t / (lam * h)))):
        phi = phi - lam * h * upwind_slope_2d(phi, h)
    return phi


def centred_2d(phi, h, t):
    def rate(f):
        p = np.pad(f, 1, mode="edge")
        gx = (p[2:, 1:-1] - p[:-2, 1:-1]) / (2 * h)
        gy = (p[1:-1, 2:] - p[1:-1, :-2]) / (2 * h)
        return -F * np.sqrt(gx**2 + gy**2)
    return runge_kutta(rate, phi, t, int(round(F * t / (0.25 * h))))


def crossing(s, values):
    i = np.where(values[:-1] * values[1:] <= 0)[0][0]
    return s[i] + (s[i + 1] - s[i]) * values[i] / (values[i] - values[i + 1])


print(f"etch speed F = {F:.1f} nm/s; end time = {T_END:.1f} s; upwind lam = {LAM}")
print(f"wall thickness = {2*HALF_WALL:.1f} nm; clearing time = {HALF_WALL/F:.2f} s")

# --- A false almost-everywhere solution: a hole opening in intact solid.
def false_hole(x, t):
    return np.minimum(5.0, 5.0 + np.abs(x) - F * t)

d = 1e-5
for xs, ts in [(0.7, 2.0), (-1.5, 1.9), (6.0, 1.0)]:
    gt = (false_hole(xs, ts + d) - false_hole(xs, ts - d)) / (2 * d)
    gx = (false_hole(xs + d, ts) - false_hole(xs - d, ts)) / (2 * d)
    assert abs(gt + F * abs(gx)) < 1e-7
x, _ = wedge(0.25, 20.0)
mid = len(x) // 2
hole_bottom = upwind_1d(false_hole(x, 2.0), 0.25, 1.0)[mid]
assert abs(hole_bottom - false_hole(0.0, 2.0)) < 1e-12
assert false_hole(0.0, 3.0) < hole_bottom - 1.0
print(f"false hole: bottom phi at 2 s = {false_hole(0.0,2.0):.2f} nm, "
      f"at 3 s = {false_hole(0.0,3.0):.2f} nm")
print(f"upwind restarted from it at 2 s: bottom at 3 s = {hole_bottom:.2f} nm")

# --- Upwind step as a minimum over convex combinations; order preservation.
angles = np.linspace(0, 2 * np.pi, 1441)
ax = np.append(np.cos(angles), 0.0)
ay = np.append(np.sin(angles), 0.0)
for _ in range(50):
    f = rng.normal(size=(3, 3))
    step = f[1, 1] - 0.7 * upwind_slope_2d(f, 1.0)[1, 1]
    nx = np.where(ax > 0, f[2, 1], f[0, 1])
    ny = np.where(ay > 0, f[1, 2], f[1, 0])
    combos = ((1 - 0.7 * (abs(ax) + abs(ay))) * f[1, 1]
              + 0.7 * abs(ax) * nx + 0.7 * abs(ay) * ny)
    assert abs(step - combos.min()) < 1e-4
    low = rng.normal(size=(12, 12))
    high = low + rng.random((12, 12))
    new_low = low - 0.7 * upwind_slope_2d(low, 1.0)
    new_high = high - 0.7 * upwind_slope_2d(high, 1.0)
    assert np.all(new_low <= new_high + 1e-12)
    a, b = rng.normal(size=2)
    assert abs(max(a, -b, 0) - max(0, abs(a + b) / 2 - (b - a) / 2)) < 1e-12

# --- One dimension: upwind and dissipative centred schemes against the dilation.
for h in (0.5, 0.25):
    x, phi0 = wedge(h, 20.0)
    mid = len(x) // 2
    exact = np.maximum(phi0 - F * T_END, phi0.min())
    up = upwind_1d(phi0, h, T_END)
    diss = dissipative_centred_1d(phi0, h, T_END)
    bound = np.sqrt(h * F * T_END)
    assert np.max(abs(up - exact)) <= bound
    assert np.max(abs(diss - exact)) <= bound
    assert abs(up[mid]) < 1e-9 and abs(diss[mid]) < 1e-9
    edge = np.argmin(abs(x - (20.0 - F * T_END)))
    predicted = np.sqrt(h * F * T_END * (1 - LAM) / (2 * np.pi))
    measured = up[edge] - exact[edge]
    assert abs(measured / predicted - 1) < 0.03
    print(f"1D h={h} nm: fan-edge error {measured:.4f}, predicted {predicted:.4f}, "
          f"bound {bound:.3f} nm")
    print(f"  largest error: upwind {np.max(abs(up-exact)):.4f}, "
          f"dissipative centred {np.max(abs(diss-exact)):.4f} nm")

# --- A viscous ridge moves with speed F and sits epsilon/F below the sharp one.
eps = 1.0
x, phi0 = wedge(0.1, 40.0)
mid = len(x) // 2
visc = centred_1d(phi0, 0.1, T_END, lam=0.1, viscosity=eps)
for j in (0, 5, 10):
    profile = HALF_WALL - F * T_END - x[mid + j] - eps / F * np.exp(-F * x[mid + j] / eps)
    assert abs(visc[mid + j] - profile) < 0.02
print(f"viscous ridge, eps={eps} nm^2/s: top {visc[mid]:.4f} nm, "
      f"formula {HALF_WALL-F*T_END-eps/F:.4f} nm")

# --- Centred scheme with the ridge on a node: early stage.
h = 0.25
x, phi0 = wedge(h, 80.0)
mid = len(x) // 2
tau = 3.5
early = centred_1d(phi0, h, tau * h / F, lam=0.01)
print(f"centred, ridge on node, h={h} nm, tau={tau}: deviations e_j/h")
for j in range(1, 5):
    e_num = (early[mid + j] - phi0[mid + j]) / h + tau
    integral = quad(lambda s: (tau - s) * j * jv(j, s) / s, 0, tau)[0]
    assert abs(e_num - (-1)**j * integral) < 1e-6
    print(f"  j={j}: scheme {e_num:+.5f}, Bessel formula {(-1)**j*integral:+.5f}")
tau_flip = jn_zeros(1, 1)[0]
flip = centred_1d(phi0, h, tau_flip * h / F, lam=0.01)
assert abs(flip[mid + 3] - flip[mid + 1]) / (2 * h) < 1e-5
print(f"first slope reversal at tau = {tau_flip:.4f}, t = {tau_flip*h/F:.4f} s")

# --- Later stage: frozen top and exponential growth beside it.
beside = []
for hh in (0.5, 0.25):
    x, phi0 = wedge(hh, 80.0)
    m = len(x) // 2
    late = centred_1d(phi0, hh, T_END)
    assert late[m] == HALF_WALL
    beside.append(late[m + 1])
    print(f"centred h={hh} nm at {T_END} s: top {late[m]:.2f} nm (exact 0), "
          f"next node {late[m+1]:.4g} nm (exact {-hh})")
assert beside[1] < beside[0] < -HALF_WALL
later = centred_1d(phi0, h, 7.0)
growth = np.log((later[mid] - later[mid + 1]) / (late[mid] - late[mid + 1])) / 2.0
growth_formula = F / (2 * np.sqrt(2) * h)
depth_ratio = (later[mid] - later[mid + 2]) / (later[mid] - later[mid + 1])
assert abs(growth / growth_formula - 1) < 0.03
assert abs(depth_ratio * np.sqrt(2) - 1) < 0.03
print(f"growth rate, h={h} nm, 5 to 7 s: {growth:.4f} /s, formula {growth_formula:.4f} /s")
print(f"depth ratio node 2 / node 1: {depth_ratio:.4f}, formula {1/np.sqrt(2):.4f}")

# --- Ridge midway between nodes: bounded sawtooth spreading with speed F.
h = 0.1
t_saw = 4.0
x, phi0 = wedge(h, 40.0, shift=0.5)
mid = len(x) // 2
dev = (centred_1d(phi0, h, t_saw) - phi0 + F * t_saw) / h
signed = dev[mid:mid + 40] * (-1.0)**np.arange(40)
ahead = np.max(abs(dev[(x > 9.8) & (x < 10.2)]))
assert abs(signed.mean() - 0.5) < 0.03 and signed.min() > 0.3
assert ahead < 0.01
print(f"ridge midway, h={h} nm, {t_saw} s: mean sawtooth amplitude/h = {signed.mean():.4f}"
      f" for x < 4 nm")
print(f"  beyond F t = {F*t_saw:.1f} nm, near x = 10 nm: {ahead:.1e}")
for hh in (0.5, 0.25):
    x, phi0 = wedge(hh, 80.0, shift=0.25)
    near = centred_1d(phi0, hh, T_END)[abs(x) < 2.0]
    print(f"ridge a quarter cell off node, h={hh} nm, {T_END} s: phi for |x|<2 nm "
          f"from {near.min():.4g} to {near.max():.4g} nm")

# --- Two dimensions: merging circular openings.
R0, D = 10.0, 15.0

def discs(X, Y):
    return np.minimum(np.hypot(X - D, Y), np.hypot(X + D, Y)) - R0

def discs_exact(X, Y, t):
    near = np.minimum(np.hypot(X - D, Y), np.hypot(X + D, Y))
    return np.maximum(near - F * t, 0.0) - R0

radii, turn = np.meshgrid(np.linspace(0, F * T_END, 101),
                          np.linspace(0, 2 * np.pi, 721))
for _ in range(30):
    px, py = rng.uniform(-36, 36, 2)
    brute = discs(px + radii * np.cos(turn), py + radii * np.sin(turn)).min()
    assert -1e-9 < brute - discs_exact(px, py, T_END) < 0.1

R = R0 + F * T_END
neck = np.sqrt(R**2 - D**2)
neck_speed = F * R / neck
print(f"openings: radius {R0} nm, centres {2*D} nm apart, meet at {(D-R0)/F:.2f} s")
print(f"exact neck half-height at {T_END} s = {neck:.4f} nm, speed {neck_speed:.4f} nm/s")

def mesh(h):
    n = int(round(56 / h))
    s = h * np.arange(-n, n + 1)
    X, Y = np.meshgrid(s, s, indexing="ij")
    return n, s, X, Y

neck_errors = []
for h in (1.0, 0.5, 0.25):
    n, s, X, Y = mesh(h)
    phi = upwind_2d(discs(X, Y), h, T_END)
    inside = (abs(X) <= 36) & (abs(Y) <= 36)
    worst = np.max(abs(phi - discs_exact(X, Y, T_END))[inside])
    bound = np.sqrt(np.sqrt(2) * h * F * T_END)
    assert worst <= bound
    found = crossing(s[n:], phi[n, n:])
    neck_errors.append(abs(found - neck))
    print(f"upwind h={h} nm: neck {found:.4f} nm; largest field error {worst:.3f}, "
          f"bound {bound:.3f} nm")
assert neck_errors[0] > 1.5 * neck_errors[1] > 2.25 * neck_errors[2]
assert neck_errors[2] < 0.2
before = crossing(s[n:], upwind_2d(discs(X, Y), h, 4.75)[n, n:])
after = crossing(s[n:], upwind_2d(discs(X, Y), h, 5.25)[n, n:])
assert abs((after - before) / 0.5 / neck_speed - 1) < 0.05
print(f"upwind neck speed, 4.75 to 5.25 s: {(after-before)/0.5:.4f} nm/s")

# --- The same openings with centred differences.
for h in (1.0, 0.5):
    n, s, X, Y = mesh(h)
    phi = centred_2d(discs(X, Y), h, T_END)
    column = phi[n, abs(s) < neck]
    assert phi[n, n] == D - R0
    if h == 1.0:
        assert column.min() > 0
    print(f"centred h={h} nm: phi at midpoint {phi[n,n]:.2f} nm "
          f"(exact {discs_exact(0.0,0.0,T_END):.2f})")
    print(f"  false solid nodes on midline: {np.sum(column>0)} of {len(column)}; "
          f"lowest midline phi {column.min():.3f} nm")

# --- Corners: a square opening rounds, a square pillar stays sharp.
corner_errors = []
for h in (0.5, 0.25):
    n, s, X, Y = mesh(h)
    qx, qy = abs(X) - 10.0, abs(Y) - 10.0
    opening = (np.hypot(np.maximum(qx, 0), np.maximum(qy, 0))
               + np.minimum(np.maximum(qx, qy), 0))
    pillar = 20.0 - np.maximum(abs(X), abs(Y))
    diagonal = np.sqrt(2) * s[n:]
    open_front = crossing(diagonal, np.diag(upwind_2d(opening, h, T_END))[n:])
    pillar_front = crossing(diagonal, np.diag(upwind_2d(pillar, h, T_END))[n:])
    advance = open_front - np.sqrt(2) * 10.0
    recession = np.sqrt(2) * 20.0 - pillar_front
    corner_errors.append(abs(advance - F * T_END))
    assert abs(recession - F * T_END / np.sin(np.pi / 4)) < 2 * h
    print(f"corners h={h} nm: opening advances {advance:.3f}, "
          f"pillar recedes {recession:.3f} nm")
assert corner_errors[1] < corner_errors[0] and corner_errors[1] < 0.6
print(f"exact corner travel: opening {F*T_END:.3f}, "
      f"pillar {F*T_END/np.sin(np.pi/4):.3f} nm")
print("all assertions hold")
```

It prints:

```
etch speed F = 2.0 nm/s; end time = 5.0 s; upwind lam = 0.5
wall thickness = 20.0 nm; clearing time = 5.00 s
false hole: bottom phi at 2 s = 1.00 nm, at 3 s = -1.00 nm
upwind restarted from it at 2 s: bottom at 3 s = 1.00 nm
1D h=0.5 nm: fan-edge error 0.6269, predicted 0.6308, bound 2.236 nm
  largest error: upwind 0.6269, dissipative centred 0.7519 nm
1D h=0.25 nm: fan-edge error 0.4446, predicted 0.4460, bound 1.581 nm
  largest error: upwind 0.4446, dissipative centred 0.5071 nm
viscous ridge, eps=1.0 nm^2/s: top -0.4949 nm, formula -0.5000 nm
centred, ridge on node, h=0.25 nm, tau=3.5: deviations e_j/h
  j=1: scheme -2.42062, Bessel formula -2.42062
  j=2: scheme +1.32814, Bessel formula +1.32814
  j=3: scheme -0.57762, Bessel formula -0.57762
  j=4: scheme +0.20458, Bessel formula +0.20458
first slope reversal at tau = 3.8317, t = 0.4790 s
centred h=0.5 nm at 5.0 s: top 10.00 nm (exact 0), next node -288.3 nm (exact -0.5)
centred h=0.25 nm at 5.0 s: top 10.00 nm (exact 0), next node -1.733e+05 nm (exact -0.25)
growth rate, h=0.25 nm, 5 to 7 s: 2.8284 /s, formula 2.8284 /s
depth ratio node 2 / node 1: 0.7071, formula 0.7071
ridge midway, h=0.1 nm, 4.0 s: mean sawtooth amplitude/h = 0.5001 for x < 4 nm
  beyond F t = 8.0 nm, near x = 10 nm: 1.0e-05
ridge a quarter cell off node, h=0.5 nm, 5.0 s: phi for |x|<2 nm from -6.008 to 5 nm
ridge a quarter cell off node, h=0.25 nm, 5.0 s: phi for |x|<2 nm from -6.003 to 5 nm
openings: radius 10.0 nm, centres 30.0 nm apart, meet at 2.50 s
exact neck half-height at 5.0 s = 13.2288 nm, speed 3.0237 nm/s
upwind h=1.0 nm: neck 12.8542 nm; largest field error 1.012, bound 3.761 nm
upwind h=0.5 nm: neck 13.0437 nm; largest field error 0.669, bound 2.659 nm
upwind h=0.25 nm: neck 13.1364 nm; largest field error 0.455, bound 1.880 nm
upwind neck speed, 4.75 to 5.25 s: 3.0219 nm/s
centred h=1.0 nm: phi at midpoint 5.00 nm (exact -5.00)
  false solid nodes on midline: 27 of 27; lowest midline phi 4.778 nm
centred h=0.5 nm: phi at midpoint 5.00 nm (exact -5.00)
  false solid nodes on midline: 53 of 53; lowest midline phi 3.086 nm
corners h=0.5 nm: opening advances 9.296, pillar recedes 14.381 nm
corners h=0.25 nm: opening advances 9.573, pillar recedes 14.262 nm
exact corner travel: opening 10.000, pillar 14.142 nm
all assertions hold
```
